# Elliott spectrum of a Hulthén-screened exciton through loss of its last level

## Question

I know the Elliott formula for a Coulomb exciton: an infinite series of lines below the gap, then a continuum enhanced by the Sommerfeld factor. I want the same spectrum for a screened attraction, and I was told that the Hulthén potential

\[
V(r)=-\frac{2\kappa}{e^{\kappa r}-1}
\]

can be solved for s waves. Energies are in exciton Rydbergs \(R\), lengths in exciton Bohr radii \(a\), and \(1/\kappa\) is the screening length. Substituting \(z=e^{-\kappa r}\) gives me something hypergeometric, and there I am stuck. How do I get the line strengths and the continuum with consistent normalization? And what does the spectrum do when screening removes the last bound state? The line has a finite strength, so does absorption jump when it goes?

## Answer

### What has to be calculated

Assume isotropic parabolic bands, a direct dipole-allowed transition with a constant matrix element, and no broadening. Measure the energy \(\varepsilon\) from the gap, and hold the gap fixed as \(\kappa\) changes. The Elliott formula then says that absorption is proportional to \(\sum_\nu|\phi_\nu(0)|^2\delta(\varepsilon-\varepsilon_\nu)\), where \(\phi_\nu\) are the states of electron–hole relative motion. States with \(l>0\) vanish at \(r=0\), so s waves suffice.

Write \(\phi=u(r)/(\sqrt{4\pi}\,r)\) with \(u(0)=0\). Then \(4\pi|\phi(0)|^2=u'(0)^2\), and

\[
-u''+Vu=\varepsilon u,\qquad A(\varepsilon)=\sum_\nu u_\nu'(0)^2\,\delta(\varepsilon-\varepsilon_\nu).
\]

For the continuum put \(\varepsilon=k^2\). Let \(f(k,r)\) be the solution that tends to \(e^{ikr}\) at large \(r\), and let \(F(k)=f(k,0)\), the Jost function. The combination

\[
\varphi=\frac{F(-k)f(k,r)-F(k)f(-k,r)}{2ik}
\]

vanishes at \(r=0\). Its slope there is the Wronskian \(f(-k)f'(k)-f(k)f'(-k)\) divided by \(2ik\). The Wronskian does not depend on \(r\) and equals \(2ik\) at infinity, so \(\varphi'(0)=1\). For real \(k\), \(F(-k)=F(k)^*\), and \(\varphi\) oscillates at large \(r\) with amplitude \(|F|/k\).

A state normalized to \(\delta(k-k')\) has amplitude \(\sqrt{2/\pi}\), so \(u'(0)^2=2k^2/(\pi|F|^2)\). Multiplying by \(dk/d\varepsilon=1/(2k)\) gives

\[
A(\varepsilon)=\frac{k}{\pi}S(k),\qquad S=\frac1{|F(k)|^2}\qquad(\varepsilon>0).
\]

Free motion has \(F=1\), so \(S\) is the Sommerfeld factor. Lines and continuum now share one normalization, and \(F\) will supply both. \(A\) is quoted as a pure number, in units of \(1/(Ra^3)\). A weight \(\int A\,d\varepsilon\) is then counted in units of \(R\), and it equals numerically \(u'(0)^2\) in units of \(a^{-3}\).

### The hypergeometric solution

Define \(g=2/\kappa\), \(\alpha=-ik/\kappa\) and \(\theta=z\,d/dz\). Since \(d/dr=-\kappa\theta\) and \(-V=2\kappa z/(1-z)\), dividing the radial equation by \(\kappa^2\) gives

\[
\theta^2u+\frac{gz}{1-z}u-\alpha^2u=0 .
\]

Put \(u=z^\alpha w\), where \(z^\alpha=e^{ikr}\). Then \(\theta\) acting on \(u\) becomes \(\theta+\alpha\) acting on \(w\). Multiplying by \(1-z\) and collecting the terms in \(z\),

\[
\theta(\theta+2\alpha)w=z(\theta^2+2\alpha\theta-g)w=z(\theta+a)(\theta+b)w,
\]

with \(a+b=2\alpha\) and \(ab=-g\). For \(w=\sum_m c_mz^m\) this reads \((m+1)(m+1+2\alpha)c_{m+1}=(m+a)(m+b)c_m\), which is the recursion of \({}_2F_1(a,b;c;z)\) with \(c=1+2\alpha\).

The origin is \(z=1\). Because \(c-a-b=1\), \(c-a=1+b\) and \(c-b=1+a\), Gauss's sum gives

\[
F=\frac{\Gamma(1+2\alpha)}{\Gamma(1+a)\Gamma(1+b)}
=\prod_{l=1}^{\infty}\frac{l^2+2\alpha l-g}{l(l+2\alpha)} .
\]

The product follows from \(\Gamma(1+x)=\prod_l(1+1/l)^x/(1+x/l)\); the powers cancel because \(a+b=2\alpha\).

### Bound energies

A bound state needs \(\alpha>0\), so that \(z^\alpha=e^{-\kappa\alpha r}\) decays, and \(F=0\), so that \(u(0)=0\). The denominators are then positive, and a numerator must vanish: \(n^2+2\alpha n-g=0\). Hence \(\alpha_n=(g-n^2)/(2n)\), and with \(\varepsilon=-\kappa^2\alpha^2\) and \(\kappa g=2\),

\[
\varepsilon_n=-\left(\frac1n-\frac{n\kappa}{2}\right)^2,\qquad n^2<g=\frac2\kappa .
\]

The series is finite. The last level, \(n=1\), reaches the gap at \(\kappa=2\).

### Line weights

Let a dot mean \(\partial/\partial\varepsilon\). Differentiating \(-f''+Vf=\varepsilon f\) with respect to \(\varepsilon\) gives
\[
-\dot f''+V\dot f=\varepsilon\dot f+f .
\]
Multiply this by \(f\), multiply the original equation by \(\dot f\), and subtract:

\[
f^2=f''\dot f-f\dot f''=(f'\dot f-f\dot f')' .
\]

Integrate from 0 to \(\infty\) at a bound energy. The upper limit vanishes. At the lower limit \(f\dot f'\to0\), since \(f\propto r\) while \(\dot f'\) diverges at most logarithmically. Thus \(\int f^2dr=-f'(0)\dot F\), and

\[
w_n=\frac{f'(0)^2}{\int f^2dr}=-\frac{f'(0)}{\dot F}.
\]

At level \(n\), one root is \(b=-n\), so \(a=g/n\) and \(c=1+g/n-n\). Write \((x)_m=x(x+1)\cdots(x+m-1)\). The hypergeometric series terminates, and its derivative at \(z=1\) follows from the Chu–Vandermonde sum:

\[
w'(1)=\frac{ab}{c}\,\frac{(c-a)_{n-1}}{(c+1)_{n-1}}
=-g\,\frac{(-1)^{n-1}(n-1)!}{(c)_n},
\]

where \(c-a=1-n\). As \(w(1)=0\) and \(dz/dr=-\kappa\) at the origin,

\[
f'(0)=-\kappa w'(1)=2\,\frac{(-1)^{n-1}(n-1)!}{(c)_n}.
\]

For \(\dot F\), use \(1/\Gamma(1+b)\approx(-1)^{n-1}(n-1)!\,(b+n)\) near \(b=-n\), and \(\Gamma(1+a)=\Gamma(c+n)=(c)_n\Gamma(c)\). Then

\[
\frac{dF}{d\alpha}=\frac{(-1)^{n-1}(n-1)!}{(c)_n}\,\frac{db}{d\alpha}.
\]

Differentiating \(a+b=2\alpha\) and \(ab=-g\) gives \(db/d\alpha=-2b/(a-b)=2n/(g/n+n)\). Finally \(d\varepsilon/d\alpha=-2\kappa^2\alpha_n\). The factorials cancel:

\[
w_n=\frac{4\kappa^2\alpha_n}{db/d\alpha}
=\frac{\kappa^2}{n}\left(\frac gn-n\right)\left(\frac gn+n\right)
=\frac4{n^3}\left(1-\frac{n^4}{g^2}\right).
\]

So the strength of a line does not stay finite. It goes to zero as the level reaches the gap.

### The modified Sommerfeld factor

Let \(q=k/\kappa\), so \(\alpha=-iq\). For \(q^2<g\) put \(s=\sqrt{g-q^2}\); then \(a=s-iq\) and \(b=-s-iq=-a^*\). Therefore \(|\Gamma(1+b)|=|\Gamma(1-a)|\), and the reflection formula gives

\[
|\Gamma(1+a)\Gamma(1+b)|^2=\frac{\pi^2|a|^2}{|\sin\pi a|^2}
=\frac{2\pi^2g}{\cosh2\pi q-\cos2\pi s}.
\]

Here \(|a|^2=s^2+q^2=g\). Dividing by \(|\Gamma(1-2iq)|^2=2\pi q/\sinh2\pi q\),

\[
S=\frac{\pi g}{q}\,\frac{\sinh2\pi q}{\cosh2\pi q-\cos\!\left(2\pi\sqrt{g-q^2}\right)} .
\]

For \(q^2>g\) the same formula holds by analytic continuation, the cosine becoming \(\cosh2\pi t\) with \(t=\sqrt{q^2-g}\).

**Weak screening.** Hold \(k>0\) fixed and let \(\kappa\to0\). Then \(q+t\to\infty\), while \(q-t=g/(q+t)\to g/(2q)=1/k\). Keeping the growing exponentials gives the Coulomb factor,

\[
S\to\frac{2\pi/k}{1-e^{-2\pi/k}} .
\]

**The edge.** Hold \(\kappa\) fixed and let \(k\to0\). If \(g\) is not a perfect square,

\[
S(0)=\left[\frac{\pi\sqrt g}{\sin(\pi\sqrt g)}\right]^2,\qquad A\approx\frac{S(0)}{\pi}\sqrt\varepsilon .
\]

The Coulomb spectrum instead starts with the step \(A=2\). The two limits do not commute: however weak the screening, absorption vanishes at the edge itself, unless a level sits there.

If \(g=n^2\), then \(s\approx n-q^2/(2n)\), so \(1-\cos2\pi s\) is of order \(q^4\) and the denominator is \(2\pi^2q^2\) to leading order. Hence \(S\approx g/q^2\) and \(A\approx2\kappa/(\pi\sqrt\varepsilon)\), a divergent but integrable edge.

### Passing through \(\kappa=2\)

Let \(\beta=1-\kappa/2\). At \(n=1\), \(b=-1\) and \(a=c=g\), so the Jost solution is simply

\[
f=e^{-\beta r}(1-e^{-\kappa r}).
\]

For \(\kappa<2\) it is the bound state. For \(\kappa>2\) it still vanishes at the origin, but it grows as \(e^{|\beta|r}\): the level has become a virtual state, which contributes no line.

Its trace is in the continuum. From the product,

\[
S=\prod_{l=1}^\infty\frac{l^2(l^2+4q^2)}{(l^2-g)^2+4l^2q^2}
=\frac{G(k^2)}{k^2+\beta^2},
\]

\[
G(k^2)=\left(k^2+\frac{\kappa^2}{4}\right)\prod_{l=2}^\infty\frac{l^2(l^2+4q^2)}{(l^2-g)^2+4l^2q^2},
\]

because \(\kappa(g-1)/2=\beta\). At \(\kappa=2\) and \(k=0\), \(G=\left[\prod_{l\ge2}l^2/((l-1)(l+1))\right]^2=4\). Near the edge and near \(\kappa=2\), to leading order,

\[
A\approx\frac4\pi\,\frac{k}{k^2+\beta^2}.
\]

This peaks at \(\varepsilon=\beta^2\) with height \(2/(\pi|\beta|)\), whichever sign \(\beta\) has.

Now count the weight below a fixed cutoff \(\varepsilon=K^2\). With \(d\varepsilon=2k\,dk\), the continuum contributes

\[
C=\frac2\pi\int_0^K\frac{k^2G(k^2)}{k^2+\beta^2}\,dk .
\]

Write \(G(k^2)=G(-\beta^2)+(k^2+\beta^2)H(k^2)\). The \(H\) term is smooth in \(\kappa\) near 2. The first term gives

\[
\frac2\pi G(-\beta^2)\left[K-|\beta|\arctan\frac K{|\beta|}\right].
\]

Since \(\arctan(K/|\beta|)=\pi/2-\arctan(|\beta|/K)\), and \(|\beta|\arctan(|\beta|/K)\) is even and smooth in \(\beta\), the non-smooth part of \(C\) is \(-|\beta|G(-\beta^2)\).

At \(k^2=-\beta^2\), \(4q^2=-(g-1)^2\). The denominator factors as \((l-1)(l+1)(l-g)(l+g)\), and the product telescopes:

\[
\prod_{l=2}^\infty\frac{l^2}{(l-1)(l+1)}\,\frac{l+1-g}{l-g}\,\frac{l-1+g}{l+g}
=\frac{2(1+g)}{2-g}.
\]

The prefactor is \(\kappa^2/4-\beta^2=1-2\beta=(2-g)/g\). Hence \(G(-\beta^2)=2(1+1/g)=2(2-\beta)\), using \(1/g=1-\beta\). For \(\beta>0\) the line adds \(w_1=4(1-1/g^2)=4\beta(2-\beta)\). The sum is

\[
-2|\beta|(2-\beta)+4\beta(2-\beta)\,\Theta(\beta)=2\beta(2-\beta)
\]

for both signs of \(\beta\), where \(\Theta\) is the unit step. The line and the continuum each have a kink at \(\kappa=2\), and the kinks cancel. Absorption integrated across the edge neither jumps nor kinks. It is not conserved, however: the smooth part still changes with \(\kappa\).

### Numbers

Take a model semiconductor with reduced mass \(0.1\,m_e\) and dielectric constant 10. Scaling hydrogen by \(0.1/10^2\) in energy and \(10/0.1\) in length gives \(R=13.61\) meV and \(a=5.29\) nm.

At \(\kappa=0.2\), \(g=10\), so \(n=1,2,3\) are bound. For example,

\[
\varepsilon_2=-(0.5-0.2)^2=-0.09,\qquad w_2=\tfrac12(1-16/100)=0.42 .
\]

The other energies are \(-0.81\) and \(-0.0011\), with weights 3.96 and 0.028. At \(\kappa=0.5\) the second level is at the gap. The ground level then follows \(-0.5625\), \(-0.25\) and \(-0.01\) at \(\kappa=0.5\), 1.0 and 1.8, the last being \(-0.136\) meV. Its weight falls more slowly than its binding energy: 3.75, 3.00 and 0.76.

Close to the transition, with weights taken below \(\varepsilon=1\):

| \(\kappa\) | line | continuum | total |
|---|---|---|---|
| 1.80 | 0.760 | 2.704 | 3.464 |
| 1.99 | 0.040 | 3.112 | 3.152 |
| 2.00 | 0 | 3.136 | 3.136 |
| 2.01 | 0 | 3.120 | 3.120 |
| 2.20 | 0 | 2.829 | 2.829 |

From 1.99 to 2.00 the line loses 0.040 and the continuum gains 0.024, so the total falls by 0.016. It falls by 0.016 again in the next step, where there is no line left to lose.

The values \(\kappa=1.8\) and 2.2 have \(\beta=\pm0.1\). Their continuum peaks lie at \(\varepsilon=0.0104\) and 0.0103, with heights 6.16 and 6.77; the leading-order estimates are 0.01 and 6.37. A peak just above the gap therefore does not show whether a bound state exists. The separate line below the gap does, if broadening leaves it resolved.

The critical screening length is \(a/2=2.65\) nm. This number belongs to the Hulthén model. For the Yukawa potential \(-2e^{-\kappa_{\rm D}r}/r\), numerical integration puts the threshold at \(\kappa_{\rm D}=1.19\), or 4.44 nm. Matching the two potentials through their constant terms at small \(r\), \(\kappa=2\kappa_{\rm D}\), would have predicted \(\kappa_{\rm D}=1\), which is 16% below the computed Yukawa value.

In a semiconductor where carriers provide the screening, the gap also shifts and occupied states block transitions. Both effects are absent here, so these results describe the change due to the attraction alone. The accompanying numerical check compares the levels and weights with a diagonalization, and \(S\) with direct integration of the radial equation.

## Computed values

Computed output:

```
reduced mass 0.1 m_e, dielectric constant 10.0
exciton Rydberg R = 13.6057 meV, Bohr radius a = 5.2918 nm
Bound lines: kappa (1/a), n, energy (R), energy (meV), weight (R)
  0.2  1  -0.810000  -11.0206  3.960000
  0.2  2  -0.090000  -1.2245  0.420000
  0.2  3  -0.001111  -0.0151  0.028148
  0.5  1  -0.562500  -7.6532  3.750000
  1.0  1  -0.250000  -3.4014  3.000000
  1.8  1  -0.010000  -0.1361  0.760000
Coulomb lines: n, energy (R), weight (R)
  1  -1.000000  4.000000
  2  -0.250000  0.500000
  3  -0.111111  0.148148
Continuum: kappa (1/a), g, S(0), A(0.01 R), A(1 R) (A dimensionless)
  0.2  10.0000  414.4187  2.1241  2.0017
  0.5  4.0000  diverges  3.5834  2.0000
  1.0  2.0000  21.2453  0.6540  2.0075
  1.8  1.1111  383.4133  6.1563  2.0976
  2.0  1.0000  diverges  12.8290  2.1140
  2.2  0.9091  422.7654  6.7724  2.1143
  4.0  0.5000  7.7943  0.2462  1.5153
Coulomb A(0.01 R), A(1 R) = 2.0000, 2.0037
Weight below 1 R: kappa (1/a), lines, continuum, total (R)
  1.00  3.00000  1.89048  4.89048
  1.80  0.76000  2.70435  3.46435
  1.99  0.03990  3.11221  3.15211
  2.00  0.00000  3.13615  3.13615
  2.01  0.00000  3.12025  3.12025
  2.20  0.00000  2.82875  2.82875
  4.00  0.00000  1.19610  1.19610
Edge peak: kappa (1/a), position (R), beta^2 (R), height A
  1.80  0.010370  0.010000  6.1572
  1.95  0.000626  0.000625  25.1713
  2.05  0.000626  0.000625  25.8067
  2.20  0.010269  0.010000  6.7730
slope jump at kappa=2 (R a): lines 3.9900, continuum -3.9848, sum 0.0052
critical kappa, Hulthen: 2.000000 1/a, length 2.6459 nm
critical kappa, Yukawa: 1.190612 1/a, length 4.4446 nm
largest errors: energy 1.9e-13 R, weight 1.6e-11 R
largest relative errors: S 3.1e-09, completeness 8.6e-08
ALL CHECKS PASSED
```
